# Reading the chief-ray angle from horizontal-vertical bias

I have a cobalt absorber 40 nm thick on a mirror, and horizontal and vertical lines printed through a ring-field slit. From three differences of printed width, at the slit centre and at nominal azimuths of ±10°, I want three unknowns: the angle $\theta$ between chief ray and mask normal, an error $\delta$ in the zero of the azimuth scale, and a width offset $b$ that has nothing to do with shadows.

## Model and conventions

Horizontal lines run across the scan direction, vertical lines along it. The plane of incidence makes an azimuth $\phi$ with the scan direction, with $|\phi|\le\pi/2$ and opposite signs in the two halves of the slit. The angle $\theta$ is the same all along the slit. $M$ is the reduction factor, mask length over wafer length, with an assumed value of 4.

I treat the absorber as opaque with vertical walls, represent the illumination by its chief ray, and let the light reflect specularly at the plane on which the absorber stands. The optics image this plane geometrically. These premises define the model; no measured property of cobalt enters.

Take a long line of mask width $w$ that occupies $0<u<w$, where $u$ runs perpendicular to the line. Between the top of the absorber and the mirror, a ray moves sideways by $h\tan\theta$. Let $q$ be the magnitude of the component of this shift along $u$, and choose the sense of $u$ so that the shift is positive.

- A ray that reflects at $u$ sweeps the interval from $u-q$ to $u$ on its way in. It meets the absorber if $0<u<w+q$.
- On its way out it sweeps from $u$ to $u+q$. It meets the absorber if $-q<u<w$.

The union of the two ranges has length $w+2q$. The dark line is thus wider by $2q$ on the mask scale and by $2q/M$ on the wafer.

For horizontal lines $q=h\tan\theta\cos\phi$; for vertical lines $q=h\tan\theta\,|\sin\phi|$. With equal mask widths, the shadow part of the width difference, horizontal minus vertical, is

$$B(\phi)=A\left(\cos\phi-|\sin\phi|\right),\qquad A=\frac{2h\tan\theta}{M}.$$

$B$ is even in $\phi$, and for $0<\phi<\pi/2$ its slope is $-A(\sin\phi+\cos\phi)<0$. It therefore peaks at the slit centre and vanishes at $|\phi|=\pi/4$. The peak is a kink, with slopes $\pm A$ on its two sides. This kink will matter below.

I add the offset $b$, taken as independent of azimuth and line width, and write the true azimuth as $\phi=\psi+\delta$, where $\psi$ is the nominal one. The measured difference is then modelled by

$$D(\psi)=A\left[\cos(\psi+\delta)-|\sin(\psi+\delta)|\right]+b.$$

## Readings

These values are made up for the exercise and rounded to the last digit shown. All are wafer dimensions of dark lines.

| Nominal azimuth | Symbol | Horizontal minus vertical width (nm) |
|---|---|---|
| slit centre | $D_0$ | 2.33 |
| +10° | $D_+$ | 1.92 |
| −10° | $D_-$ | 2.09 |

Each reading has an independent standard error $\sigma$ = 0.02 nm, rounding included. The absorber thickness has an independent standard error $\sigma_h$ = 1 nm.

## Making the problem linear

From here on $\psi$ denotes the positive nominal azimuth, 10°. I take $|\delta|<\psi$ as a premise, so the two outer readings lie on opposite sides of the kink. Define

$$X=A\cos\delta,\quad Y=A\sin\delta,\quad g=\cos\psi-\sin\psi,\quad p=\cos\psi+\sin\psi.$$

The addition theorems turn the three model equations into

$$D_0=X-|Y|+b,$$
$$D_+=gX-pY+b,$$
$$D_-=gX+pY+b.$$

Half the sum and half the difference of the outer readings separate the unknowns:

$$S=\frac{D_++D_-}{2}=gX+b,\qquad T=\frac{D_--D_+}{2}=pY.$$

So $Y=T/p$. Subtracting $S$ from $D_0$ removes $b$, and with $k=1-g$ I get

$$X=\frac{D_0-S+|Y|}{k},\qquad b=S-gX.$$

The model parameters follow from

$$A=\sqrt{X^2+Y^2},\qquad \tan\delta=\frac{Y}{X},\qquad \tan\theta=\frac{MA}{2h}.$$

Now the numbers. The geometry gives $g$ = 0.811, $p$ = 1.16 and $k$ = 0.189. The readings give $S$ = 2.005 nm and $T$ = 0.0850 nm. Hence

- $Y$ = 0.0734 nm,
- $X$ = 2.11 nm,
- $A$ = 2.11 nm.

The inferred parameters are $\theta$ = 6.02°, $\delta$ = 1.99° and $b$ = 0.29 nm. The value of $\delta$ satisfies the premise $|\delta|<\psi$. When I put all three back into the original formula with its absolute value, it returns the three readings. With three data and three unknowns, this checks my algebra, not the model.

## How the reading errors carry through

The outer readings have equal, independent errors, so $S$ and $T$ are uncorrelated, each with variance $\sigma^2/2$. Therefore

$$\sigma_Y^2=\frac{\sigma^2}{2p^2}.$$

Here $Y$ is positive and more than five of its standard errors from zero, so I propagate errors on the branch $|Y|=Y$. Then $X$ is a sum of three uncorrelated terms, divided by $k$:

$$\sigma_X^2=\frac{\sigma^2}{k^2}\left(1+\frac12+\frac1{2p^2}\right),\qquad \operatorname{cov}(X,Y)=\frac{\sigma_Y^2}{k}.$$

For the offset I use $g+k=1$ to write $b=(S-gD_0-gY)/k$. This gives

$$\sigma_b^2=\frac{\sigma^2}{k^2}\left(\frac12+g^2+\frac{g^2}{2p^2}\right),$$

$$\operatorname{cov}(X,b)=-\frac{\sigma^2}{k^2}\left(g+\frac12+\frac{g}{2p^2}\right).$$

The numerical results are $\sigma_Y$ = 0.0122 nm, $\sigma_X$ = 0.145 nm and $\sigma_b$ = 0.125 nm. The correlation coefficient of $X$ and $b$ is −0.995: a larger shadow amplitude can be traded against a smaller offset.

To first order, the polar quantities change by

$$dA=\cos\delta\,dX+\sin\delta\,dY,\qquad d\delta=\frac{\cos\delta\,dY-\sin\delta\,dX}{A}.$$

Squaring and averaging yields

$$\sigma_A^2=\cos^2\!\delta\,\sigma_X^2+\sin^2\!\delta\,\sigma_Y^2+2\sin\delta\cos\delta\,\operatorname{cov}(X,Y),$$

$$\sigma_\delta^2=\frac{\cos^2\!\delta\,\sigma_Y^2+\sin^2\!\delta\,\sigma_X^2-2\sin\delta\cos\delta\,\operatorname{cov}(X,Y)}{A^2}.$$

For the chief-ray angle I differentiate $\tan\theta=MA/(2h)$ at fixed $M$. Since $d\tan\theta=d\theta/\cos^2\theta$,

$$d\theta=\sin\theta\cos\theta\left(\frac{dA}{A}-\frac{dh}{h}\right),$$

$$\sigma_\theta=\sin\theta\cos\theta\sqrt{\frac{\sigma_A^2}{A^2}+\frac{\sigma_h^2}{h^2}}.$$

The two relative errors under the root are 6.87 % from the amplitude and 2.50 % from the thickness. My result, with standard errors, is

| Parameter | Value | Standard error |
|---|---|---|
| $\theta$ | 6.02° | 0.44° |
| $\delta$ | 1.99° | 0.30° |
| $b$ | 0.29 nm | 0.13 nm |

At a true azimuth of 10°, the shadow part alone is $Ag$ = 1.71 nm, with standard error $g\sigma_A$ = 0.12 nm.

## Which reading deserves repetition?

I can write the sensitivity of $X$ to each reading separately:

$$\frac{\partial X}{\partial D_0}=\frac1k,\qquad \frac{\partial X}{\partial D_\pm}=-\frac1{2k}\left(1\pm\frac1p\right).$$

Their values are 5.30 for $D_0$, −4.93 for $D_+$ and −0.362 for $D_-$. The centre and the positive side carry the amplitude. The reason is the kink: with $\delta>0$, the nominal centre already lies on the positive branch, as $D_+$ does, and the drop between these two readings measures the slope of that branch.

Even an error-free $D_-$ would lower $\sigma_X$ merely from 0.1449 nm to 0.1447 nm. I still need $D_-$ to find $\delta$, because $Y$ comes from the difference of the outer readings. To sharpen $\theta$, I would repeat $D_0$ and $D_+$.

## A tempting shortcut

Suppose I average the two outer readings and trust the average to remove the azimuth error. It does remove $Y$ from $S$. It does not remove $|Y|$ from $D_0$. Setting $\delta=0$ in the fit would give

$$X_{\text{short}}=\frac{D_0-S}{k}=X-\frac{|Y|}{k},$$

and so an angle of 4.92° instead of 6.02°. The shift exceeds twice $\sigma_\theta$. An azimuth error of either sign lowers the centre reading by $|Y|$, and division by the small number $k$ magnifies this loss.

## Correction between the measured positions

I now want the mask correction at a nominal azimuth $\psi'$ = 5°, where I have no reading. Let $g'=\cos\psi'-\sin\psi'$ and $p'=\cos\psi'+\sin\psi'$. Since $\psi'+\delta>0$, the model gives

$$D(\psi')=g'X-p'Y+b.$$

With $r=(g'-g)/k$, substitution of the solutions for $X$, $Y$ and $b$ leads to

$$D(\psi')=rD_0+(1-r)S+\frac{r-p'}{p}\,T,$$

$$\sigma_{D(\psi')}^2=\sigma^2\left[r^2+\frac{(1-r)^2}{2}+\frac{(r-p')^2}{2p^2}\right].$$

I find $D(\psi')$ = 2.132 nm with a standard error of 0.014 nm. This is smaller than the error of a single reading, although $A$ and $b$ are each known far less well: their errors are anticorrelated and largely cancel in the sum.

In the model, a change of mask width changes the printed width by $1/M$ of that amount, while the shadow term stays the same. To print equal widths at $\psi'$, I therefore make the horizontal dark lines on the mask narrower than the vertical ones by

$$M\,D(\psi')$$

= 8.53 nm, with a standard error of 0.06 nm. This correction contains both the shadow and the offset $b$. A correction by the shadow term alone would leave a printed difference of $b$.